# Parity and the weak direct absorption edge of bixbyite In2O3: test program

```python
"""Parity-forbidden direct edge in a crystal with the bixbyite structure.

Result under test: at Gamma only Tu valence states have a dipole transition
to the even Ag conduction minimum. If the valence top is even (Tg), its
absorption grows as (photon energy - gap)^(3/2), while deeper Tu states give
a much stronger edge growing as the square root of the excess energy.

Symbols: H(k) Hamiltonian in eV; k wave vector in 1/angstrom;
D_a = dH/dk_a in eV angstrom (hbar p_a/m between bands);
strength = sum over polarizations and degenerate states of |D_a|^2;
eps2 = imaginary part of the relative permittivity.
Part 1: tight binding, In s and O p orbitals, real bixbyite geometry.
Part 2: k.p model with one Ag, one Tg and one Tu set, round parameters.
"""
from collections import Counter
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# ---------- Part 1: bixbyite crystal ----------
A_CUBIC = 10.1
IN_B = np.array([0.25, 0.25, 0.25])
IN_D = np.array([0.47, 0.0, 0.25])
OXY = np.array([0.39, 0.155, 0.38])
SCREWS = [((1, 1, 1), (0, 0, 0)), ((-1, -1, 1), (.5, 0, .5)),
          ((-1, 1, -1), (0, .5, .5)), ((1, -1, -1), (.5, .5, 0))]


def same_site(p, q):
    """True if p and q differ by a body-centred lattice vector."""
    for shift in (0.0, 0.5):
        d = p - q - shift
        if np.linalg.norm(d - np.round(d)) < 1e-6:
            return True
    return False


def orbit(seed):
    """Symmetry copies of a site; proper rotations come first."""
    sites = []
    for inversion in (1, -1):
        for turn in range(3):
            for signs, shift in SCREWS:
                p = inversion * (np.array(signs) * np.roll(seed, turn)
                                 + np.array(shift))
                p = p % 1.0
                if not any(same_site(p, q) for q in sites):
                    sites.append(p)
    return sites


indium = orbit(IN_B) + orbit(IN_D)
oxygen = orbit(OXY)
N_IN, N_O = len(indium), len(oxygen)
assert (N_IN, N_O) == (16, 24)
atoms = np.array(indium + oxygen)
N_ORB = N_IN + 3 * N_O
N_VAL = 3 * N_O


def orbitals(i):
    if i < N_IN:
        return [i]
    start = N_IN + 3 * (i - N_IN)
    return [start, start + 1, start + 2]


cells = np.array(list(itertools.product(range(-2, 3), repeat=3)), float)
cells = np.vstack([cells, cells + 0.5])
bonds = []
for i in range(len(atoms)):
    for j in range(len(atoms)):
        if i < N_IN and j < N_IN:
            continue
        cutoff = 4.0 if (i >= N_IN and j >= N_IN) else 2.6
        vectors = A_CUBIC * (atoms[j] + cells - atoms[i])
        lengths = np.linalg.norm(vectors, axis=1)
        for n in np.where((lengths > 0.1) & (lengths < cutoff))[0]:
            bonds.append((i, j, vectors[n], lengths[n]))
in_o = [b for b in bonds if b[0] < N_IN]
assert all(sum(b[0] == i for b in in_o) == 6 for i in range(N_IN))
assert all(sum(b[1] == N_IN + j for b in in_o) == 4 for j in range(N_O))

E_S, V_SP, V_SIGMA, V_PI = 4.0, 2.0, 0.5, -0.1


def make_model(v_sigma=V_SIGMA, v_pi=V_PI, stagger=0.0):
    """List of matrix entries; stagger is an inversion-breaking O potential."""
    rows, cols, vals, vecs = [], [], [], []

    def add(r, c, v, d):
        rows.append(r)
        cols.append(c)
        vals.append(v)
        vecs.append(d)

    for i in range(N_IN):
        add(i, i, E_S, np.zeros(3))
    for j in range(N_O):
        for r in orbitals(N_IN + j):
            add(r, r, stagger if j < N_O // 2 else -stagger, np.zeros(3))
    for i, j, d, length in bonds:
        u = d / length
        if i >= N_IN and j >= N_IN:
            uu = np.outer(u, u)
            block = (v_sigma * uu + v_pi * (np.eye(3) - uu))
            block = block * (2.9 / length) ** 4
        else:
            sp = V_SP * (2.2 / length) ** 2 * u
            block = sp[None, :] if i < N_IN else -sp[:, None]
        for x, r in enumerate(orbitals(i)):
            for y, c in enumerate(orbitals(j)):
                add(r, c, block[x, y], d)
    return np.array(rows), np.array(cols), np.array(vals), np.array(vecs)


def assemble(model, k, factor=1.0):
    rows, cols, vals, vecs = model
    m = np.zeros((N_ORB, N_ORB), complex)
    np.add.at(m, (rows, cols), vals * np.exp(1j * vecs @ k) * factor)
    return m


def solve(model, k):
    """Energies, eigenvectors and the D matrices in the eigenbasis."""
    energy, vec = np.linalg.eigh(assemble(model, k))
    d = [vec.conj().T @ assemble(model, k, 1j * model[3][:, a]) @ vec
         for a in range(3)]
    return energy, vec, np.array(d)


parity = np.zeros((N_ORB, N_ORB))
for i, p in enumerate(atoms):
    group = range(N_IN) if i < N_IN else range(N_IN, len(atoms))
    partner = [j for j in group if same_site(atoms[j], -p)]
    assert len(partner) == 1
    for r, c in zip(orbitals(partner[0]), orbitals(i)):
        parity[r, c] = 1 if i < N_IN else -1


def classify(energy, vec, d):
    """Degenerate sets: label, first index, end index, strength."""
    sets, start = [], 0
    while start < N_ORB:
        end = start + 1
        while end < N_ORB and energy[end] - energy[end - 1] < 1e-7:
            end += 1
        v = vec[:, start:end]
        value = np.trace(v.conj().T @ parity @ v).real / (end - start)
        assert abs(abs(value) - 1) < 1e-6 and end - start <= 3
        label = "AET"[end - start - 1] + ("g" if value > 0 else "u")
        strength = np.sum(abs(d[:, N_VAL, start:end]) ** 2)
        sets.append((label, start, end, strength))
        start = end
    return sets


GAMMA = np.zeros(3)
model = make_model()
h_gamma = assemble(model, GAMMA)
assert np.allclose(h_gamma, h_gamma.conj().T)
assert np.allclose(parity @ h_gamma, h_gamma @ parity, atol=1e-10)
energy, vec, dmat = solve(model, GAMMA)
sets = classify(energy, vec, dmat)
counts = Counter(s[0] for s in sets)
# Expected numbers follow from the site symmetries of the three orbits.
assert counts == dict(Ag=5, Eg=4, Tg=11, Au=4, Eu=4, Tu=10), counts
conduction = [s for s in sets if s[1] == N_VAL][0]
assert conduction[0] == "Ag"
valence = [s for s in sets if s[2] <= N_VAL]
for label, start, end, strength in valence:
    if label == "Tu":
        assert strength > 1e-10
    else:
        assert strength < 1e-18
total_strength = sum(s[3] for s in valence)
uniform_weight = abs(np.sum(vec[:N_IN, N_VAL])) ** 2 / N_IN
in_weight = np.sum(abs(vec[:N_IN, N_VAL]) ** 2)

# Linear growth of the forbidden matrix element away from Gamma.
top_tg = [s for s in valence if s[0] == "Tg"][-1]
v_range = np.arange(top_tg[1], top_tg[2])
direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
along = np.tensordot(direction, dmat, axes=1)
from_c = np.array([0 if m == N_VAL else 1 / (energy[N_VAL] - energy[m])
                   for m in range(N_ORB)])
from_v = np.array([0 if m in v_range else 1 / (energy[v_range[0]] - energy[m])
                   for m in range(N_ORB)])
slope_squared = 0.0
for a in range(3):
    second = assemble(model, GAMMA,
                      -model[3][:, a] * (model[3] @ direction))
    amp = vec[:, N_VAL].conj() @ second @ vec[:, v_range]
    amp = amp + (along[N_VAL] * from_c) @ dmat[a][:, v_range]
    amp = amp + (dmat[a][N_VAL] * from_v) @ along[:, v_range]
    slope_squared += np.sum(abs(amp) ** 2)
K_SMALL = 2e-5
_, _, d_near = solve(model, K_SMALL * direction)
direct_slope = np.sum(abs(d_near[:, N_VAL, v_range]) ** 2) / K_SMALL ** 2
assert abs(direct_slope / slope_squared - 1) < 5e-3

# Breaking inversion must open the forbidden transition at Gamma.
STAGGER = 0.01
_, _, d_broken = solve(make_model(stagger=STAGGER), GAMMA)
opened = np.sum(abs(d_broken[:, N_VAL, v_range]) ** 2)
assert opened > 1e-8

# Band extrema on a small mesh of the primitive reciprocal cell.
recip = 2 * np.pi / A_CUBIC * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
mesh_v, mesh_c = [], []
for n in itertools.product(range(4), repeat=3):
    e = np.linalg.eigvalsh(assemble(model, np.array(n) / 4 @ recip))
    mesh_v.append(e[N_VAL - 1])
    mesh_c.append(e[N_VAL])
assert min(mesh_c) > energy[N_VAL] - 1e-9


def depth_of_share(e, levels, share):
    """Depth below the Gamma valence top where a strength share is reached."""
    total, running = sum(s[3] for s in levels), 0.0
    for s in reversed(levels):
        running += s[3]
        if running >= share * total:
            return e[N_VAL - 1] - e[s[1]]


# How the valence order depends on the O-O hoppings.
scan_top, scan_depth = [], []
for v_sigma in (0.3, 0.5, 0.7):
    for ratio in (-0.1, -0.2, -0.3, -0.4):
        e, v, d = solve(make_model(v_sigma, ratio * v_sigma), GAMMA)
        levels = [s for s in classify(e, v, d) if s[2] <= N_VAL]
        scan_top.append(levels[-1][0])
        scan_depth.append(depth_of_share(e, levels, 0.1))

# ---------- Part 2: absorption edge from a k.p model ----------
GAP, DELTA, P, Q, INDEX = 3.0, 1.0, 6.0, 2.0, 2.0
FREE = const.hbar ** 2 / (2 * const.m_e) / const.e * 1e20
A_G, A_U = -8.0, -4.0
edges = np.array([GAP, 0, 0, 0, -DELTA, -DELTA, -DELTA])
curv = np.array([FREE, A_G, A_G, A_G, A_U, A_U, A_U])
levi = np.zeros((3, 3, 3))
for x, y, z in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[x, y, z], levi[x, z, y] = 1, -1
coupling = np.zeros((3, 7, 7), complex)
for b in range(3):
    coupling[b, 0, 4 + b] = 1j * P
    coupling[b, 1:4, 4:7] = 1j * Q * levi[:, b, :]
    coupling[b] += coupling[b].conj().T
E2_EPS0 = const.e / const.epsilon_0 * 1e10
HBAR_C = const.hbar * const.c / const.e * 1e10


def kp_solve(k):
    h = np.diag(edges + curv * (k @ k)) + np.tensordot(k, coupling, axes=1)
    return np.linalg.eigh(h)


def eps2(photon, bands, unit=direction):
    """Polarization-averaged eps2 from diagonalized bands, spin included."""
    result = 0.0
    for band in bands:
        def mismatch(k):
            e = kp_solve(k * unit)[0]
            return e[6] - e[band] - photon
        if mismatch(1e-7) >= 0:
            continue
        k = brentq(mismatch, 1e-7, 0.8, xtol=1e-14)
        _, v = kp_solve(k * unit)
        d = np.array([v.conj().T @ (coupling[a] + np.diag(
            2 * k * unit[a] * curv)) @ v for a in range(3)])
        radial = np.tensordot(unit, d, axes=1)
        slope = (radial[6, 6] - radial[band, band]).real
        square = np.sum(abs(d[:, 6, band]) ** 2) / 3
        result += (np.pi * E2_EPS0 / photon ** 2
                   * k ** 2 / np.pi ** 2 * square / slope)
    return result


TG_BANDS, TU_BANDS = (3, 4, 5), (0, 1, 2)
up_c, up_g = P ** 2 / (GAP + DELTA), Q ** 2 / DELTA
B_FORB = FREE + up_c - A_G - up_g
B_LONG = FREE + up_c - A_U + up_c
B_TRANS = FREE + up_c - A_U + up_g
G_LIN = P * Q * GAP / (DELTA * (GAP + DELTA))


def law_forbidden(photon):
    x = photon - GAP
    return (E2_EPS0 * G_LIN ** 2 * x ** 1.5
            / (3 * np.pi * photon ** 2 * B_FORB ** 2.5))


def law_allowed(photon):
    y = photon - GAP - DELTA
    return (E2_EPS0 * P ** 2 * np.sqrt(y) / (6 * np.pi * photon ** 2)
            * (B_LONG ** -1.5 + 2 * B_TRANS ** -1.5))


ratios = []
for excess in (0.0005, 0.001):
    w1, w2 = GAP + excess, GAP + DELTA + excess
    r1 = eps2(w1, TG_BANDS) / law_forbidden(w1)
    r2 = eps2(w2, TU_BANDS) / law_allowed(w2)
    # Remaining difference is the non-parabolic correction of order k^2.
    assert abs(r1 - 1) < 0.01 and abs(r2 - 1) < 0.01, (r1, r2)
    ratios.append((r1, r2))
other = np.array([2.0, -1.0, 0.5]) / np.linalg.norm([2.0, -1.0, 0.5])
assert abs(eps2(3.3, TG_BANDS, other) / eps2(3.3, TG_BANDS) - 1) < 1e-6


def alpha(photon, bands):
    return photon / HBAR_C * eps2(photon, bands) / INDEX * 1e8


ALL_BANDS = TU_BANDS + TG_BANDS
LEVEL = 1e4
onset = brentq(lambda w: alpha(w, ALL_BANDS) - LEVEL, GAP + 0.01, 4.6)
equal_excess = 0.1
contrast = (alpha(GAP + DELTA + equal_excess, TU_BANDS)
            / alpha(GAP + equal_excess, TG_BANDS))
assert contrast > 10

# ---------- Output ----------
print("PART 1: tight-binding model in the bixbyite structure")
print(f"cubic lattice parameter {A_CUBIC} angstrom; atoms {N_IN} In, {N_O} O")
print("fractional coordinates In b, In d, O:", IN_B, IN_D, OXY)
print(f"In s level {E_S} eV above O p; s-p hopping {V_SP} eV at 2.2 angstrom")
print(f"O-O sigma, pi hopping {V_SIGMA}, {V_PI} eV at 2.9 angstrom")
print("In-O lengths (angstrom): %.3f to %.3f" % (
    min(b[3] for b in in_o), max(b[3] for b in in_o)))
print("numbers of sets at Gamma:", dict(sorted(counts.items())))
print("sets in O p-derived valence bands:",
      dict(sorted(Counter(s[0] for s in valence).items())))
print(f"direct gap at Gamma {energy[N_VAL] - energy[N_VAL-1]:.4f} eV")
print(f"conduction minimum {conduction[0]}: In weight {in_weight:.4f}, "
      f"in-phase In weight {uniform_weight:.4f}")
print(f"mesh valence maximum minus Gamma top "
      f"{max(mesh_v) - energy[N_VAL-1]:.4f} eV (4x4x4 mesh)")
print(f"mesh smallest gap {min(mesh_c) - max(mesh_v):.4f} eV")
print("highest Gamma sets: label, depth (eV), strength (eV^2 angstrom^2)")
for label, start, end, strength in valence[::-1][:10]:
    print(f"  {label}  {energy[N_VAL-1] - energy[start]:.4f}  {strength:.5f}")
strongest = max(valence, key=lambda s: s[3])
print(f"strongest set {strongest[0]}: depth "
      f"{energy[N_VAL-1] - energy[strongest[1]]:.4f} eV, share "
      f"{strongest[3] / total_strength:.4f}")
print(f"depth reaching 10% of total strength "
      f"{depth_of_share(energy, valence, 0.1):.4f} eV")
print("largest strength of any set other than Tu: %.1e eV^2 angstrom^2"
      % max(s[3] for s in valence if s[0] != "Tu"))
print(f"highest Tg: strength/k^2 formula {slope_squared:.4f}, "
      f"diagonalized {direct_slope:.4f} eV^2 angstrom^4")
print(f"highest Tg strength after +/-{STAGGER} eV inversion breaking: "
      f"{opened:.3e} eV^2 angstrom^2")
print("O-O hopping scan, label of valence top:", dict(Counter(scan_top)))
print(f"scan: depth reaching 10% strength {min(scan_depth):.3f} to "
      f"{max(scan_depth):.3f} eV")
print("PART 2: k.p model with round parameters")
print(f"gap {GAP} eV, Tg-Tu separation {DELTA} eV, refractive index {INDEX}")
print(f"P {P}, Q {Q} eV angstrom; bare curvatures Ag {FREE:.4f}, "
      f"Tg {A_G}, Tu {A_U} eV angstrom^2")
print(f"linear coefficient G {G_LIN:.3f} eV angstrom^2")
print(f"pair curvatures: forbidden {B_FORB:.3f}, allowed longitudinal "
      f"{B_LONG:.3f}, transverse {B_TRANS:.3f} eV angstrom^2")
print("numerical/law at 0.5 and 1 meV excess: forbidden %.5f %.5f, "
      "allowed %.5f %.5f" % (ratios[0][0], ratios[1][0],
                             ratios[0][1], ratios[1][1]))
print("photon energy (eV), absorption from Tg, from Tu (1/cm)")
for photon in (3.1, 3.5, 3.9, 4.1, 4.5):
    print(f"  {photon:.1f}  {alpha(photon, TG_BANDS):.1f}  "
          f"{alpha(photon, TU_BANDS):.1f}")
print(f"allowed/forbidden absorption at equal {equal_excess} eV excess: "
      f"{contrast:.1f}")
print(f"photon energy where total absorption reaches {LEVEL:.0f} 1/cm: "
      f"{onset:.4f} eV")
print("finished without a failed check")
```

Running it gives:

```
PART 1: tight-binding model in the bixbyite structure
cubic lattice parameter 10.1 angstrom; atoms 16 In, 24 O
fractional coordinates In b, In d, O: [0.25 0.25 0.25] [0.47 0.   0.25] [0.39  0.155 0.38 ]
In s level 4.0 eV above O p; s-p hopping 2.0 eV at 2.2 angstrom
O-O sigma, pi hopping 0.5, -0.1 eV at 2.9 angstrom
In-O lengths (angstrom): 2.110 to 2.250
numbers of sets at Gamma: {'Ag': 5, 'Au': 4, 'Eg': 4, 'Eu': 4, 'Tg': 11, 'Tu': 10}
sets in O p-derived valence bands: {'Ag': 3, 'Au': 3, 'Eg': 3, 'Eu': 3, 'Tg': 9, 'Tu': 9}
direct gap at Gamma 3.1397 eV
conduction minimum Ag: In weight 0.9527, in-phase In weight 0.9527
mesh valence maximum minus Gamma top 0.0710 eV (4x4x4 mesh)
mesh smallest gap 3.0687 eV
highest Gamma sets: label, depth (eV), strength (eV^2 angstrom^2)
  Tg  0.0000  0.00000
  Ag  0.0663  0.00000
  Tu  0.0903  2.94812
  Tu  0.1212  67.92537
  Tg  0.1936  0.00000
  Eg  0.2036  0.00000
  Tu  0.2059  79.47504
  Tg  0.3210  0.00000
  Au  0.5283  0.00000
  Eg  0.5316  0.00000
strongest set Tu: depth 0.2059 eV, share 0.5185
depth reaching 10% of total strength 0.1212 eV
largest strength of any set other than Tu: 6.5e-24 eV^2 angstrom^2
highest Tg: strength/k^2 formula 82.3584, diagonalized 82.3584 eV^2 angstrom^4
highest Tg strength after +/-0.01 eV inversion breaking: 1.738e-02 eV^2 angstrom^2
O-O hopping scan, label of valence top: {'Tu': 3, 'Tg': 9}
scan: depth reaching 10% strength 0.000 to 1.353 eV
PART 2: k.p model with round parameters
gap 3.0 eV, Tg-Tu separation 1.0 eV, refractive index 2.0
P 6.0, Q 2.0 eV angstrom; bare curvatures Ag 3.8100, Tg -8.0, Tu -4.0 eV angstrom^2
linear coefficient G 9.000 eV angstrom^2
pair curvatures: forbidden 16.810, allowed longitudinal 25.810, transverse 20.810 eV angstrom^2
numerical/law at 0.5 and 1 meV excess: forbidden 1.00013 1.00026, allowed 0.99996 0.99991
photon energy (eV), absorption from Tg, from Tu (1/cm)
  3.1  355.8  0.0
  3.5  3823.6  0.0
  3.9  8778.0  0.0
  4.1  11531.9  19210.4
  4.5  17292.4  37734.5
allowed/forbidden absorption at equal 0.1 eV excess: 54.0
photon energy where total absorption reaches 10000 1/cm: 3.9899 eV
finished without a failed check
```
